**Normal-mode splitting of a cavity and a vibration on the red sideband**

With optical and mechanical energy decay rates κ and γ, the eigenfrequencies split when the pump-enhanced coupling g exceeds |κ−γ|/4. The program linearises the nonlinear mean-field equations by finite differences and asserts this threshold without the rotating-wave approximation, for κ larger and smaller than γ. It also asserts the closed eigenfrequencies, the time evolution, the static instability limit without the Kerr effect and the separate double-peak thresholds of three response spectra. With the rough Kerr index used here and the laser retuned, the instability limit falls from 160 neV to about 75 neV. For κ = 30 neV and γ = 0.05 neV the threshold is 7.49 neV, or 1.81 MHz. At g = 15 neV the splitting is 26.0 neV, and the counter-rotating terms change it by about 0.03 neV. A detuning error of 1 neV at the nominal threshold already separates the frequencies by 3.9 neV. The output also sizes the Kerr effect, thermo-optic drift and thermal motion, using rough material values.

## Numerical check

```python
"""Normal-mode splitting of a cavity and a mechanical mode, red-sideband pump.

Result under test: with energy decay rates kappa (light) and gamma (motion),
the eigenfrequencies split when g > |kappa-gamma|/4, by
2*sqrt(g^2-(kappa-gamma)^2/16) in the rotating-wave approximation (RWA).
g = g0*sqrt(n): pump-enhanced coupling, n: mean photon number,
omega_m: mechanical frequency. The pump is detuned by -omega_m.
All rates and frequencies are energies in neV (hbar = 1); time is in 1/neV
until converted. A double peak in a spectrum has a separate threshold.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm, solve_continuous_lyapunov

# Round inputs, rough regime of a silica microtoroid on a silicon chip
wavelength_nm = 780.0
omega_m, kappa, gamma = 320.0, 30.0, 0.05
g0, g_work, temperature = 0.014, 15.0, 300.0
refractive_index = 1.45
kerr_index = 3e-20        # m^2/W, rough
mode_volume_um3 = 200.0   # rough
thermo_optic = 1e-5       # 1/K, rough


def rwa_matrix(g, k, m, detuning_error=0.0):
    return np.array([[1j * detuning_error - k / 2, 1j * g],
                     [1j * g, -m / 2]], dtype=complex)


def rwa_splitting(g, k, m):
    return 2 * np.sqrt(max(g**2 - (k - m)**2 / 16, 0.0))


def jacobian(g, k, m, w, kerr=0.0):
    """Finite-difference Jacobian of the nonlinear mean-field equations.

    kerr is the Kerr frequency shift per photon. The laser is retuned so
    that small optical fluctuations have detuning -w.
    """
    n = (g / g0)**2
    a_mean = np.sqrt(n)
    b_mean = 1j * g0 * n / (1j * w + m / 2)
    bare_detuning = -w - 2 * g0 * b_mean.real - 2 * kerr * n

    def velocity(v):
        a, b = v[0] + 1j * v[1], v[2] + 1j * v[3]
        da = (1j * bare_detuning - k / 2) * a
        da += 1j * g0 * a * 2 * b.real + 1j * kerr * abs(a)**2 * a
        db = -(1j * w + m / 2) * b + 1j * g0 * abs(a)**2
        # The constant pump term drops out of every difference.
        return np.array([da.real, da.imag, db.real, db.imag])

    centre = np.array([a_mean, 0.0, b_mean.real, b_mean.imag])
    step = 0.1
    columns = []
    for j in range(4):
        shift = np.zeros(4)
        shift[j] = step
        columns.append((velocity(centre + shift)
                        - velocity(centre - shift)) / (2 * step))
    return np.array(columns).T


def full_frequencies(g, k, m, w, kerr=0.0):
    values = np.linalg.eigvals(jacobian(g, k, m, w, kerr))
    return np.sort(values.imag)[-2:]


def full_splitting(*args):
    return float(np.diff(full_frequencies(*args))[0])


def bisect_onset(is_split, low, high):
    assert not is_split(low) and is_split(high)
    for _ in range(45):
        middle = (low + high) / 2
        if is_split(middle):
            high = middle
        else:
            low = middle
    return (low + high) / 2


# Threshold without RWA, from the nonlinear equations, both signs of k-m
for k, m in ((kappa, gamma), (10.0, 40.0)):
    onset = bisect_onset(
        lambda g: full_splitting(g, k, m, omega_m) > 1e-2, 0.1, 40.0)
    assert abs(onset / (abs(k - m) / 4) - 1) < 1e-5
    if k == kappa:
        onset_full = onset
assert abs(full_splitting(1.0, 20.0, 20.0, omega_m) - 2.0) < 1e-3

# RWA eigenvalues and the approach of the full model to them
g_c = abs(kappa - gamma) / 4
d = (kappa - gamma) / 4
mean_decay = (kappa + gamma) / 4
for g in (0.5 * g_c, 0.9 * g_c, 1.1 * g_c, g_work):
    numeric = np.linalg.eigvals(rwa_matrix(g, kappa, gamma))
    root = np.sqrt(complex(d**2 - g**2))
    for value in (-mean_decay + root, -mean_decay - root):
        assert np.min(abs(numeric - value)) < 1e-9
split_rwa = rwa_splitting(g_work, kappa, gamma)
split_full = full_splitting(g_work, kappa, gamma, omega_m)
error_near = abs(split_full - split_rwa)
error_far = abs(full_splitting(g_work, kappa, gamma, 10 * omega_m)
                - split_rwa)
assert error_near < 0.01 * split_rwa and error_far < error_near / 50

# Closed frequencies with counter-rotating terms, and static instability
nu = np.sqrt(g_work**2 - d**2)
closed = np.sqrt(omega_m**2 - d**2 + 2 * omega_m * nu * np.array([-1, 1]))
assert np.allclose(closed, full_frequencies(g_work, kappa, gamma, omega_m),
                   atol=1e-6)
g_unstable = np.sqrt((omega_m**2 + kappa**2 / 4)
                     * (omega_m**2 + gamma**2 / 4)) / (2 * omega_m)
for factor, stable in ((0.999, True), (1.001, False)):
    growth = np.linalg.eigvals(
        jacobian(factor * g_unstable, kappa, gamma, omega_m)).real.max()
    assert (growth < 0) == stable

# Weak-coupling decay and the defective matrix at threshold
g_weak = 0.02 * g_c
slow = -2 * np.linalg.eigvals(rwa_matrix(g_weak, kappa, gamma)).real.max()
extra = 4 * g_weak**2 / (kappa - gamma)
assert abs((slow - gamma) / extra - 1) < 1e-3
m_c = rwa_matrix(g_c, kappa, gamma)
time = 0.13
predicted = np.exp(-mean_decay * time) * (
    np.eye(2) + time * (m_c + mean_decay * np.eye(2)))
assert np.allclose(expm(m_c * time), predicted, atol=1e-8)
assert np.linalg.matrix_rank(m_c + mean_decay * np.eye(2), tol=1e-7) == 1

# Time evolution of the mechanical amplitude, started at one
m_work = rwa_matrix(g_work, kappa, gamma)


def mechanical_zero(t, v):
    return v[1].real


times = np.linspace(0, 0.4, 41)
run = solve_ivp(lambda t, v: m_work @ v, (0, 0.4),
                np.array([0, 1], dtype=complex), t_eval=times,
                events=mechanical_zero, rtol=1e-10, atol=1e-12)
formula = np.exp(-mean_decay * times) * (
    np.cos(nu * times) + d / nu * np.sin(nu * times))
assert np.allclose(run.y[1], formula, atol=1e-8)
first_zero = (np.pi - np.arctan(nu / d)) / nu
assert abs(run.t_events[0][0] - first_zero) < 1e-7
run_below = solve_ivp(
    lambda t, v: rwa_matrix(0.9 * g_c, kappa, gamma) @ v, (0, 1.0),
    np.array([0, 1], dtype=complex), events=mechanical_zero,
    rtol=1e-10, atol=1e-13)
assert len(run_below.t_events[0]) == 0


# Double peaks in the three response spectra
def peak_offset(g, k, m, row, column, grid):
    matrices = (-1j * grid[:, None, None] * np.eye(2)
                - rwa_matrix(g, k, m))
    response = abs(np.linalg.inv(matrices)[:, row, column])**2
    return grid[np.argmax(response)]


def onset_transfer(k, m):
    return np.sqrt((k**2 + m**2) / 8)


def onset_same(own, other):
    """Drive and readout on one mode; own is the undriven mode's decay rate."""
    total = own + other
    return np.sqrt(own / 4 * (np.sqrt(total**2 + own**2) - total))


test_grid = np.linspace(0, 3, 3001)
for k, m in ((1.0, 0.3), (1.0, 0.6)):
    cases = ((1, 0, onset_transfer(k, m)),
             (1, 1, onset_same(k, m)),
             (0, 0, onset_same(m, k)))
    for row, column, expected in cases:
        found = bisect_onset(
            lambda g: peak_offset(g, k, m, row, column, test_grid) > 0,
            1e-3, 2.0)
        assert abs(found / expected - 1) < 1e-3
fine_grid = np.linspace(0, 30, 30001)
sep_transfer, sep_mech, sep_opt = [
    2 * peak_offset(g_work, kappa, gamma, r, c, fine_grid)
    for r, c in ((1, 0), (1, 1), (0, 0))]
assert abs(sep_transfer - 2 * np.sqrt(
    g_work**2 - (kappa**2 + gamma**2) / 8)) < 3e-3

# Detuning error at the nominal threshold
detuning_error = 1.0
values = np.linalg.eigvals(rwa_matrix(g_c, kappa, gamma, detuning_error))
split_detuned = abs(values[0].imag - values[1].imag)
assert abs(split_detuned - 2 * abs(np.sqrt(
    (d - 0.5j * detuning_error)**2 - g_c**2).imag)) < 1e-9

# Pump power, with half of the optical decay going to the waveguide
photon_joule = sc.h * sc.c / (wavelength_nm * 1e-9)
photon_nev = photon_joule / sc.e * 1e9
rate_per_nev = sc.e * 1e-9 / sc.hbar
n_c, n_work = (g_c / g0)**2, (g_work / g0)**2
kappa_ex = kappa / 2 * rate_per_nev
denominator = (kappa / 2 + 1j * omega_m) * rate_per_nev


def launched_power(n):
    return n * photon_joule * abs(denominator)**2 / kappa_ex


flux_in = launched_power(n_work) / photon_joule
field = np.sqrt(kappa_ex * flux_in) / denominator
flux_out = abs(np.sqrt(flux_in) - np.sqrt(kappa_ex) * field)**2
internal_loss = (kappa / 2) * rate_per_nev * n_work
assert abs((flux_in - flux_out) / internal_loss - 1) < 1e-8

# Kerr shift, thermo-optic drift and thermal motion
intensity = (sc.c / refractive_index * n_work * photon_joule
             / (mode_volume_um3 * 1e-18))
kerr_shift = photon_nev * kerr_index * intensity / refractive_index
kerr_per_photon = kerr_shift / n_work
split_kerr = full_splitting(g_work, kappa, gamma, omega_m, kerr_per_photon)
split_kerr_c = full_splitting(g_c, kappa, gamma, omega_m, kerr_per_photon)
drift_per_mk = photon_nev * thermo_optic / refractive_index * 1e-3
n_bath = 1 / np.expm1(omega_m * 1e-9 * sc.e / (sc.k * temperature))
noise = np.diag([0.0, gamma * n_bath]).astype(complex)
covariance = solve_continuous_lyapunov(m_work, -noise)
n_final = covariance[1, 1].real


def thermal_spectrum(delta):
    inverse = np.linalg.inv(-1j * delta * np.eye(2) - m_work)
    return gamma * n_bath * abs(inverse[1, 1])**2 / (2 * np.pi)


n_integral = quad(thermal_spectrum, -np.inf, np.inf, limit=300)[0]
assert abs(n_integral / n_final - 1) < 1e-5
jitter = g0 * np.sqrt(2 * n_final + 1)

to_mhz = rate_per_nev / (2 * np.pi) * 1e-6
to_ns = 1e9 / rate_per_nev
print(f"wavelength: {wavelength_nm:.0f} nm")
print(f"photon energy: {photon_nev * 1e-9:.4f} eV")
print(f"mechanical quantum omega_m: {omega_m:.1f} neV")
print(f"optical energy decay kappa: {kappa:.2f} neV")
print(f"mechanical energy decay gamma: {gamma:.3f} neV")
print(f"single-photon coupling g0: {g0:.3f} neV")
print(f"threshold |kappa-gamma|/4: {g_c:.4f} neV")
print(f"threshold as frequency g/(2 pi): {g_c * to_mhz:.4f} MHz")
print(f"threshold found from nonlinear equations: {onset_full:.4f} neV")
print(f"photons at threshold: {n_c:.4g}")
print(f"launched power at threshold, no Kerr: {launched_power(n_c) * 1e3:.3f} mW")
for ratio in (0.5, 0.9, 1.0, 1.1):
    g = ratio * g_c
    root = np.sqrt(max(d**2 - g**2, 0.0))
    print(f"g/threshold {ratio:.1f}: energy decay rates "
          f"{2 * (mean_decay - root):.3f}, {2 * (mean_decay + root):.3f} "
          f"neV; splitting {rwa_splitting(g, kappa, gamma):.3f} neV")
print(f"working coupling g: {g_work:.2f} neV")
print(f"photons at working coupling: {n_work:.4g}")
print(f"launched power, working, no Kerr: {launched_power(n_work) * 1e3:.3f} mW")
print(f"power lost inside cavity, working: "
      f"{internal_loss * photon_joule * 1e6:.3f} uW")
print(f"working splitting, RWA: {split_rwa:.4f} neV")
print(f"working splitting as frequency: {split_rwa * to_mhz:.4f} MHz")
print(f"energy decay of each split mode: {2 * mean_decay:.3f} neV")
print(f"first zero of mechanical amplitude: {first_zero * to_ns:.2f} ns")
print(f"double-peak onset, light to motion: "
      f"{onset_transfer(kappa, gamma):.3f} neV")
print(f"double-peak onset, motion to motion: "
      f"{onset_same(kappa, gamma):.3f} neV")
print(f"double-peak onset, light to light: "
      f"{onset_same(gamma, kappa):.2e} neV")
print(f"working peak separation, light to motion: {sep_transfer:.3f} neV")
print(f"working peak separation, motion to motion: {sep_mech:.3f} neV")
print(f"working peak separation, light to light: {sep_opt:.3f} neV")
print(f"working splitting without RWA: {split_full:.4f} neV")
print(f"RWA error in working splitting: {error_near:.4f} neV")
print(f"RWA error with omega_m ten times larger: {error_far:.6f} neV")
print(f"static instability coupling, no Kerr: {g_unstable:.2f} neV")
print(f"detuning error tried at threshold: {detuning_error:.1f} neV")
print(f"splitting it causes at threshold: {split_detuned:.3f} neV")
print(f"rough Kerr index: {kerr_index:.1e} m^2/W")
print(f"rough mode volume: {mode_volume_um3:.0f} um^3")
print(f"refractive index: {refractive_index:.2f}")
print(f"Kerr shift of pump, working: {kerr_shift:.2f} neV")
print(f"working splitting with Kerr, laser retuned: {split_kerr:.4f} neV")
print(f"splitting at threshold with Kerr: {split_kerr_c:.3f} neV")
print(f"rough thermo-optic coefficient: {thermo_optic:.1e} 1/K")
print(f"cavity shift for 1 mK warming: {drift_per_mk:.2f} neV")
print(f"temperature of use: {temperature:.0f} K")
print(f"thermal phonons without pump: {n_bath:.4g}")
print(f"phonons at working coupling, RWA: {n_final:.1f}")
print(f"rms cavity jitter from that motion: {jitter:.3f} neV")
print("every check passed")
```

It prints:

```
wavelength: 780 nm
photon energy: 1.5895 eV
mechanical quantum omega_m: 320.0 neV
optical energy decay kappa: 30.00 neV
mechanical energy decay gamma: 0.050 neV
single-photon coupling g0: 0.014 neV
threshold |kappa-gamma|/4: 7.4875 neV
threshold as frequency g/(2 pi): 1.8105 MHz
threshold found from nonlinear equations: 7.4875 neV
photons at threshold: 2.86e+05
launched power at threshold, no Kerr: 0.757 mW
g/threshold 0.5: energy decay rates 2.056, 27.994 neV; splitting 0.000 neV
g/threshold 0.9: energy decay rates 8.498, 21.552 neV; splitting 0.000 neV
g/threshold 1.0: energy decay rates 15.025, 15.025 neV; splitting 0.000 neV
g/threshold 1.1: energy decay rates 15.025, 15.025 neV; splitting 6.862 neV
working coupling g: 15.00 neV
photons at working coupling: 1.148e+06
launched power, working, no Kerr: 3.039 mW
power lost inside cavity, working: 6.662 uW
working splitting, RWA: 25.9952 neV
working splitting as frequency: 6.2856 MHz
energy decay of each split mode: 15.025 neV
first zero of mechanical amplitude: 106.01 ns
double-peak onset, light to motion: 10.607 neV
double-peak onset, motion to motion: 9.648 neV
double-peak onset, light to light: 7.21e-04 neV
working peak separation, light to motion: 21.214 neV
working peak separation, motion to motion: 25.684 neV
working peak separation, light to light: 30.024 neV
working splitting without RWA: 26.0238 neV
RWA error in working splitting: 0.0287 neV
RWA error with omega_m ten times larger: 0.000286 neV
static instability coupling, no Kerr: 160.18 neV
detuning error tried at threshold: 1.0 neV
splitting it causes at threshold: 3.935 neV
rough Kerr index: 3.0e-20 m^2/W
rough mode volume: 200 um^3
refractive index: 1.45
Kerr shift of pump, working: 9.94 neV
working splitting with Kerr, laser retuned: 26.5666 neV
splitting at threshold with Kerr: 1.325 neV
rough thermo-optic coefficient: 1.0e-05 1/K
cavity shift for 1 mK warming: 10.96 neV
temperature of use: 300 K
thermal phonons without pump: 8.079e+04
phonons at working coupling, RWA: 268.6
rms cavity jitter from that motion: 0.325 neV
every check passed
```
